# The First Zone-Edge Phonon Gap for Equal Acoustic Transit Times: test program

```python
"""First zone-edge phonon gap of a two-layer superlattice with equal transit times.

Result under test: gap = (2/tau) * arcsin(|Z2-Z1|/(Z2+Z1)), centred on pi/(2 tau).
tau: transit time of each layer; Z = density*speed: acoustic impedance;
q: Bloch wavenumber; D: period; omega: angular frequency.
Internal units: nm, ps, g/cm3; hence speed in km/s, stiffness in GPa,
impedance in MRayl (1e6 kg/m2/s), omega in rad/ps.
A layer is the tuple (density, speed, thickness).
"""
import numpy as np
from scipy.linalg import eigh, expm
from scipy.optimize import brentq
from scipy.constants import h as planck, e as charge

N_EL = 120  # finite elements per layer (even, so each layer centre is a node)


def assemble(same, cross, phase):
    """Sum of 2x2 element matrices [[same, cross], [cross, same]] on a Bloch ring."""
    n = len(same)
    m = np.diag(same + np.roll(same, 1)).astype(complex)
    i = np.arange(n - 1)
    m[i, i + 1] = cross[:-1]
    m[i + 1, i] = cross[:-1]
    m[-1, 0] += cross[-1] * phase
    m[0, -1] += cross[-1] * np.conj(phase)
    return m


def mesh(layers):
    size = np.concatenate([np.full(N_EL, d / N_EL) for _, _, d in layers])
    rho = np.concatenate([np.full(N_EL, p) for p, _, _ in layers])
    stiff = np.concatenate([np.full(N_EL, p * v**2) for p, v, _ in layers])
    return size, rho, stiff


def bloch_modes(size, rho, stiff, q_times_D):
    """Lowest four Bloch frequencies and mode shapes from the elastic energy."""
    phase = np.exp(1j * q_times_D)
    K = assemble(stiff / size, -stiff / size, phase)
    M = assemble(rho * size / 3, rho * size / 6, phase)
    w2, shape = eigh(K, M, subset_by_index=[0, 3])
    return np.sqrt(np.maximum(w2, 0)), shape


def contrast(a, b):
    za, zb = a[0] * a[1], b[0] * b[1]
    return abs(zb - za) / (zb + za)


def gap_formula(a, b):
    """Derived gap for equal transit times."""
    return 2 * a[1] / a[2] * np.arcsin(contrast(a, b))


def edges_unequal(a, b):
    """Gap edges from |cos th| = R |cos(delta th)| for slightly unequal times."""
    ta, tb = a[2] / a[1], b[2] / b[1]
    mean, delta, R = (ta + tb) / 2, (ta - tb) / (ta + tb), contrast(a, b)
    low = brentq(lambda t: np.cos(t) - R * np.cos(delta * t), 0, np.pi / 2)
    high = brentq(lambda t: np.cos(t) + R * np.cos(delta * t), np.pi / 2, np.pi)
    return low / mean, high / mean


def layer_matrix(layer, omega):
    """Propagator of (displacement, stress) by exponentiating the wave equation."""
    rho, v, d = layer
    return expm(np.array([[0, 1 / (rho * v**2)], [-rho * omega**2, 0]]) * d)


# --- gap, centre, gap closure and mode shapes against finite elements ---
worst_gap_error = 0.0
for ratio in (0.25, 0.8, 1.02, 1.5, 4.0):
    A = (2.0, 3.0, 3.0)                       # tau = 1 ps
    B = (2.0 * 3.0 * ratio / 5.0, 5.0, 5.0)   # same tau, impedance ratio as chosen
    w, shape = bloch_modes(*mesh((A, B)), np.pi)
    error = abs((w[1] - w[0]) / gap_formula(A, B) - 1)
    worst_gap_error = max(worst_gap_error, error)
    assert error < 3e-4
    assert abs((w[0] + w[1]) / np.pi - 1) < 1e-4
    if ratio == 1.02:   # weak-contrast law
        linear = 4 / np.pi * contrast(A, B) * np.pi / 2
        assert abs((w[1] - w[0]) / linear - 1) < 1e-3
    w_centre, _ = bloch_modes(*mesh((A, B)), 0.0)
    assert abs(w_centre[1] - np.pi) < 1e-3 and abs(w_centre[2] - np.pi) < 1e-3
    centre_high, centre_low = N_EL // 2, N_EL + N_EL // 2
    if ratio > 1:
        centre_high, centre_low = centre_low, centre_high
    for mode, antinode, node in ((0, centre_high, centre_low),
                                 (1, centre_low, centre_high)):
        u = np.abs(shape[:, mode])
        assert abs(u[antinode] / u.max() - 1) < 1e-6
        assert u[node] / u.max() < 1e-5

# --- example inputs: rough values in the regime of BaTiO3/SrTiO3 ---
rho1, v1, d1 = 6.0, 5.5, 4.0
rho2, v2 = 5.1, 7.9
tau = d1 / v1
d2 = v2 * tau
L1, L2 = (rho1, v1, d1), (rho2, v2, d2)
Z1, Z2 = rho1 * v1, rho2 * v2
r, R, D = Z2 / Z1, contrast(L1, L2), d1 + d2
omega0 = np.pi / (2 * tau)
gap = gap_formula(L1, L2)
to_GHz = 1e3 / (2 * np.pi)

# --- whole bands of the example against the compact dispersion relation ---
for qD in np.linspace(0, np.pi, 6):
    w, _ = bloch_modes(*mesh((L1, L2)), qD)
    theta = np.arcsin(np.sqrt(1 - R**2) * np.sin(qD / 2))
    assert abs(w[0] * tau - theta) < 3e-4
    assert abs(w[1] * tau - (np.pi - theta)) < 3e-4
w_fem, _ = bloch_modes(*mesh((L1, L2)), np.pi)
assert abs((w_fem[1] - w_fem[0]) / gap - 1) < 3e-4

# --- Rytov relation, also for unequal times, against matrix exponentials ---
for other in (L2, (rho2, v2, 1.7 * d2)):
    for omega in (0.4, 1.3, 2.2, 3.7):
        half_trace = np.trace(layer_matrix(other, omega) @ layer_matrix(L1, omega)) / 2
        p1, p2 = omega * tau, omega * other[2] / v2
        rytov = (np.cos(p1) * np.cos(p2)
                 - (r + 1 / r) / 2 * np.sin(p1) * np.sin(p2))
        assert abs(half_trace - rytov) < 1e-10

# --- mid-gap decay and transmission of a finite stack ---
period = layer_matrix(L2, omega0) @ layer_matrix(L1, omega0)
growth = np.max(np.abs(np.linalg.eigvals(period)))
assert abs(np.log(growth) - abs(np.log(r))) < 1e-9
N_PERIODS = 20
stack = np.linalg.matrix_power(period, N_PERIODS)
s = 1j * omega0 * Z1
# unknowns: reflected and transmitted amplitudes, unit incident amplitude
lhs = np.column_stack((stack @ np.array([1, -s]), -np.array([1, s])))
reflected, transmitted = np.linalg.solve(lhs, -stack @ np.array([1, s]))
T_stack = abs(transmitted)**2
assert abs(T_stack * np.cosh(N_PERIODS * np.log(r))**2 - 1) < 1e-6
assert abs(abs(reflected)**2 + T_stack - 1) < 1e-8

# --- unequal transit times at fixed total time: formula and narrowing ---
previous = gap
for delta in (0.1, 0.3):
    U1 = (rho1, v1, d1 * (1 + delta))
    U2 = (rho2, v2, d2 * (1 - delta))
    w, _ = bloch_modes(*mesh((U1, U2)), np.pi)
    low, high = edges_unequal(U1, U2)
    assert abs(w[0] / low - 1) < 1e-4 and abs(w[1] / high - 1) < 1e-4
    assert w[1] - w[0] < previous
    previous = w[1] - w[0]

# --- piezoelectric layer without free charge behaves as a stiffened layer ---
k_t = 0.5                                   # assumed coupling factor of layer 1
size, rho, stiff_D = mesh((L1, L2))
in_polar = np.arange(2 * N_EL) < N_EL
permittivity = np.where(in_polar, 1.0, 3.0)  # arbitrary scale, cancels in k_t
piezo = np.where(in_polar, np.sqrt(k_t**2 * stiff_D * permittivity), 0.0)
stiff_E = np.where(in_polar, stiff_D * (1 - k_t**2), stiff_D)
K_uu = assemble(stiff_E / size, -stiff_E / size, -1)
K_up = assemble(piezo / size, -piezo / size, -1)
K_pp = assemble(permittivity / size, -permittivity / size, -1)
K_full = K_uu + K_up @ np.linalg.solve(K_pp, K_up)
K_full = (K_full + K_full.conj().T) / 2
M = assemble(rho * size / 3, rho * size / 6, -1)
w_piezo = np.sqrt(eigh(K_full, M, eigvals_only=True, subset_by_index=[0, 1]))
assert np.allclose(w_piezo, w_fem[:2], rtol=1e-7)

# --- sizes of neglected effects ---
# (a) whole unit cells
n1, n2, a1, a2 = 10, 15, 0.40, 0.39
C1, C2 = (rho1, v1, n1 * a1), (rho2, v2, n2 * a2)
delta_cells = (C1[2] / v1 - C2[2] / v2) / (C1[2] / v1 + C2[2] / v2)
low_c, high_c = edges_unequal(C1, C2)
gap_cells = high_c - low_c
# (b) discreteness: one rigid plane per cell, nearest-neighbour springs
c1, c2 = rho1 * v1**2, rho2 * v2**2
mass = np.r_[np.full(n1, rho1 * a1), np.full(n2, rho2 * a2)]
compliance = np.r_[np.full(n1, a1 / c1), np.full(n2, a2 / c2)]
spring = 2 / (compliance + np.roll(compliance, -1))
w_chain = np.sqrt(eigh(assemble(spring, -spring, -1), np.diag(mass),
                       eigvals_only=True)[:2])
gap_chain = w_chain[1] - w_chain[0]
assert abs(gap_chain / gap_cells - 1) < 0.03
# (c) linearly graded interfaces
width = 0.8
x = np.cumsum(size) - size / 2
distance = np.abs((x - (d1 + d2 / 2) + D / 2) % D - D / 2)
fraction = np.clip(0.5 + (d2 / 2 - distance) / width, 0, 1)
w_graded, _ = bloch_modes(size, rho1 + (rho2 - rho1) * fraction,
                          c1 + (c2 - c1) * fraction, np.pi)
gap_graded = w_graded[1] - w_graded[0]
assert gap_graded < gap
# (d) softer polar layer, (e) piezoelectric field fully screened
low_s, high_s = edges_unequal((rho1, 0.95 * v1, d1), L2)
v1_screened = v1 * np.sqrt(1 - k_t**2)
low_e, high_e = edges_unequal((rho1, v1_screened, d1), L2)
w_screened, _ = bloch_modes(size, rho, stiff_E, np.pi)
assert abs((w_screened[1] - w_screened[0]) / (high_e - low_e) - 1) < 3e-4
# (f) damping: full width at half maximum for an energy lifetime
lifetime = 10.0
linewidth = 1 / lifetime


def percent(new, old):
    return 100 * (new / old - 1)


print(f"density, layers 1 and 2: {rho1:.1f}, {rho2:.1f} g/cm3")
print(f"sound speed, layers 1 and 2: {v1:.1f}, {v2:.1f} km/s")
print(f"thickness, layers 1 and 2: {d1:.3f}, {d2:.3f} nm")
print(f"period D: {D:.3f} nm")
print(f"transit time of each layer: {tau:.4f} ps")
print(f"impedance, layers 1 and 2: {Z1:.2f}, {Z2:.2f} MRayl")
print(f"impedance ratio r = Z2/Z1: {r:.4f}")
print(f"reflection amplitude |R|: {R:.5f}")
print(f"arcsin|R|: {np.arcsin(R):.5f} rad")
print(f"gap centre: {omega0 * to_GHz:.2f} GHz")
print(f"lower edge: {(omega0 - gap / 2) * to_GHz:.2f} GHz")
print(f"upper edge: {(omega0 + gap / 2) * to_GHz:.2f} GHz")
print(f"gap, formula: {gap * to_GHz:.3f} GHz")
print(f"gap, finite elements: {(w_fem[1] - w_fem[0]) * to_GHz:.3f} GHz")
print(f"gap as energy: {planck * gap * to_GHz * 1e9 / charge * 1e3:.4f} meV")
print(f"gap/centre: {gap / omega0:.5f}")
print(f"gap/centre, weak-contrast law: {4 / np.pi * R:.5f}")
print(f"worst relative gap error, r from 0.25 to 4: {worst_gap_error:.1e}")
print(f"mid-gap decay per period |ln r|: {abs(np.log(r)):.4f}")
print(f"mid-gap amplitude decay length: {D / abs(np.log(r)):.1f} nm")
print(f"mid-gap power transmission, {N_PERIODS} periods: {T_stack:.3e}")
print(f"whole cells: {n1} x {a1:.2f} nm and {n2} x {a2:.2f} nm")
print(f"whole cells, time mismatch delta: {delta_cells:.5f}")
print(f"whole cells, gap: {gap_cells * to_GHz:.3f} GHz")
print(f"whole cells, gap change: {percent(gap_cells, gap):.2f} %")
print(f"whole cells, centre change: {percent(low_c + high_c, 2 * omega0):.2f} %")
print(f"discrete planes, further gap change: {percent(gap_chain, gap_cells):.2f} %")
print(f"interface grading width: {width:.1f} nm")
print(f"graded interfaces, gap change: {percent(gap_graded, gap):.2f} %")
print(f"layer 1 speed lowered 5 %, gap: {(high_s - low_s) * to_GHz:.2f} GHz")
print(f"layer 1 speed lowered 5 %, gap change: {percent(high_s - low_s, gap):.1f} %")
print(f"assumed coupling factor of layer 1: {k_t:.2f}")
print(f"screened field, layer 1 speed: {v1_screened:.3f} km/s")
print(f"screened field, gap: {(high_e - low_e) * to_GHz:.2f} GHz")
print(f"screened field, gap change: {percent(high_e - low_e, gap):.1f} %")
print(f"screened field, centre: {(high_e + low_e) / 2 * to_GHz:.2f} GHz")
print(f"assumed phonon energy lifetime: {lifetime:.1f} ps")
print(f"linewidth at that lifetime: {linewidth * to_GHz:.2f} GHz")
print(f"lifetime at which linewidth equals gap: {1 / gap:.2f} ps")
print("success")
```

Running it gives:

```
density, layers 1 and 2: 6.0, 5.1 g/cm3
sound speed, layers 1 and 2: 5.5, 7.9 km/s
thickness, layers 1 and 2: 4.000, 5.745 nm
period D: 9.745 nm
transit time of each layer: 0.7273 ps
impedance, layers 1 and 2: 33.00, 40.29 MRayl
impedance ratio r = Z2/Z1: 1.2209
reflection amplitude |R|: 0.09947
arcsin|R|: 0.09963 rad
gap centre: 343.75 GHz
lower edge: 321.95 GHz
upper edge: 365.55 GHz
gap, formula: 43.607 GHz
gap, finite elements: 43.608 GHz
gap as energy: 0.1803 meV
gap/centre: 0.12686
gap/centre, weak-contrast law: 0.12665
worst relative gap error, r from 0.25 to 4: 2.3e-05
mid-gap decay per period |ln r|: 0.1996
mid-gap amplitude decay length: 48.8 nm
mid-gap power transmission, 20 periods: 1.363e-03
whole cells: 10 x 0.40 nm and 15 x 0.39 nm
whole cells, time mismatch delta: -0.00902
whole cells, gap: 43.209 GHz
whole cells, gap change: -0.91 %
whole cells, centre change: -0.90 %
discrete planes, further gap change: -1.04 %
interface grading width: 0.8 nm
graded interfaces, gap change: -0.92 %
layer 1 speed lowered 5 %, gap: 53.31 GHz
layer 1 speed lowered 5 %, gap change: 22.3 %
assumed coupling factor of layer 1: 0.50
screened field, layer 1 speed: 4.763 km/s
screened field, gap: 68.97 GHz
screened field, gap change: 58.2 %
screened field, centre: 319.02 GHz
assumed phonon energy lifetime: 10.0 ps
linewidth at that lifetime: 15.92 GHz
lifetime at which linewidth equals gap: 3.65 ps
success
```
